# Conservative finite volumes for dopant redistribution at a growing silicon oxide

## Definitions and conventions

A planar oxide of thickness $X(t)$ grows on silicon, and $v=dX/dt$. The ratio of silicon volume to oxide volume per silicon atom is $\alpha$, so oxide growth $dX$ consumes silicon thickness $\alpha\,dX$. All swelling is assumed normal to the film.

- $y$ is fixed to the oxide material: $y=0$ at the outer surface, $y=X$ at the interface.
- $x$ is fixed to the silicon lattice: $x=0$ is where the silicon surface would be with no oxide, $x=\alpha X$ is the interface, and $x=L$ is the bottom. The outer surface lies at $x=\alpha X-X=-(1-\alpha)X$.
- $C_o$ and $C_s$ are the dopant concentrations in oxide and silicon, with constant diffusivities $D_o$ and $D_s$. A star marks an interface value.
- Fluxes are positive from oxide towards silicon: $J_o=-D_o\,\partial C_o/\partial y$ and $J_s=-D_s\,\partial C_s/\partial x$.
- Segregation is in local equilibrium, $C_s^*=mC_o^*$.

The growth law $X(t)$ is prescribed. Dopant clustering is left out.

## Interface balance and neutral segregation

The dose per area is $Q=\int_0^X C_o\,dy+\int_{\alpha X}^L C_s\,dx$. Differentiate it, including the moving limits, and use $\partial_tC=-\partial J$ in each material:

$$\frac{dQ}{dt}=vC_o^*-J_o^*+J_o(0)-\alpha vC_s^*+J_s^*-J_s(L).$$

With both outer boundaries sealed, $J_o(0)=J_s(L)=0$. The dose is then constant if the flux relative to the interface is the same on both sides:

$$F=J_o^*-vC_o^*=J_s^*-\alpha vC_s^*. \tag{1}$$

The two speeds differ because the same interface moves at $v$ relative to oxide and at $\alpha v$ relative to silicon.

Suppose silicon of uniform concentration $C$ is converted without any diffusion. The dopant in thickness $\alpha h$ is spread over thickness $h$, so the oxide receives $\alpha C$. This agrees with segregation equilibrium when $m=1/\alpha$. Neutral segregation is therefore $m=1/\alpha$, not $m=1$: even a dopant with equal equilibrium concentrations in both materials is depleted from initially uniform silicon.

## Mesh and cell balance

Each time step lays down one oxide cell of thickness $h$, so $v=h/\Delta t$. Older oxide cells stay fixed in $y$, which avoids numerical advection through nearly immobile oxide. The silicon is divided into $N_s$ equal cells of width $H=(L-\alpha X)/N_s$. Their face $j$ has $\eta_j=j/N_s$ and moves through the lattice at

$$w_j=(1-\eta_j)\alpha v.$$

Let superscripts 0 and 1 mark the start and end of a step. Integrating the conservation law over a cell gives the implicit balance

$$V_i^1C_i^1-V_i^0C_i^0=-\Delta t\,(F_{i+1/2}^1-F_{i-1/2}^1), \tag{2}$$

where $V$ is volume per area and $F$ is flux relative to the moving face. The new oxide cell has $V^0=0$ and $V^1=h$. It must not start with volume $h$ and a copied concentration, which would create dose.

Summing (2) over all cells cancels every internal flux, including the interface flux. With zero outer fluxes,

$$\sum_iV_i^1C_i^1=\sum_iV_i^0C_i^0.$$

This holds for any step size, apart from rounding and linear-solver error.

## Fluxes between cells

At a face moving with speed $w$, the relative flux is $F=-D\,C'+uC$ with $u=-w$. Take $F$ constant between two centres a distance $\ell$ apart. The solution is

$$C(z)=\frac Fu+Ke^{uz/D},\qquad p=\frac{u\ell}{D}.$$

The end values are $C_L=F/u+K$ and $C_R=F/u+Ke^p$. Eliminating $K$ gives $C_R-e^pC_L=(F/u)(1-e^p)$, and hence

$$F=\frac D\ell\left[\beta(-p)C_L-\beta(p)C_R\right],\qquad
\beta(p)=\frac p{e^p-1}. \tag{3}$$

Here $\beta(-p)=pe^p/(e^p-1)$ was used. Since $\beta(-p)-\beta(p)=p$, equal concentrations give $F=uC=-wC$. For a uniform silicon cell, the right side of (2) becomes $\Delta t(w_{i+1/2}-w_{i-1/2})C$, which is precisely the volume change times $C$. Mesh motion therefore leaves a uniform concentration unchanged. It can still smear a narrow profile numerically when diffusion is weak and $|p|$ is large; refining the mesh and the time step reduces this.

Inside the oxide $w=0$ and $\beta(0)=1$, so (3) reduces to $F=(D_o/h)(C_L-C_R)$.

## Eliminating the interface values

Let $C_N$ be the last oxide cell and $C_1$ the first silicon cell. Apply (3) over the half-cells, with $p_o=-vh/(2D_o)$ and $p_s=-\alpha vH/(2D_s)$:

$$F=aC_N-bC_o^*,\qquad F=cC_s^*-dC_1,$$

$$a=\frac{2D_o}{h}\beta(-p_o),\quad b=\frac{2D_o}{h}\beta(p_o),\quad
c=\frac{2D_s}{H}\beta(-p_s),\quad d=\frac{2D_s}{H}\beta(p_s).$$

Thus $C_o^*=(aC_N-F)/b$ and $C_s^*=(F+dC_1)/c$. Inserting both into $C_s^*=mC_o^*$ and collecting $F$ gives

$$F=\frac{(ma/b)\,C_N-(d/c)\,C_1}{m/b+1/c}. \tag{4}$$

The neutral state checks the factors. Put $m=1/\alpha$, $C_1=C$ and $C_N=\alpha C$. From $a=b-v$ and $d=c+\alpha v$, the numerator is $-vC(1/b+\alpha/c)$ and the denominator is $(1/b+\alpha/c)/\alpha$. Hence $F=-\alpha vC$. The new oxide cell receives $\alpha v\Delta t\,C=\alpha hC$, which is concentration $\alpha C$, as required.

## Pseudocode

The example uses the linear-parabolic law $X^2+AX=B(t+\tau)$. Subtracting its values at $X+h$ and $X$ gives $\Delta t=h(2X+h+A)/B$.

```
C = oxide cells, S = silicon cells
X = h*len(C);  H0 = (L - alpha*X)/Ns
while X < Xend:
    dt = h*(2*X + h + A)/B;   v = h/dt
    append 0 to C;   X = X + h
    H1 = (L - alpha*X)/Ns
    Vold = [h for old oxide, 0 for new oxide, H0 for silicon]
    Vnew = [h for all oxide, H1 for silicon]
    # flux through face i: l[i]*c[i] - r[i]*c[i+1]
    oxide faces:   l = r = Do/h
    interface:     R = m/b + 1/c_half
                   l = (m*a/b)/R;   r = (d/c_half)/R
    silicon j=1..Ns-1:
                   p = -(1-j/Ns)*alpha*v*H1/Ds
                   l = Ds/H1*beta(-p);  r = Ds/H1*beta(p)
    diagonal[i] = Vnew[i]/dt + l[i] + r[i-1]
    upper[i] = -r[i];   lower[i] = -l[i-1]
    solve tridiagonal system, right side Vold*c/dt
    split c into C and S;   H0 = H1
```

Missing outer faces contribute zero; `c_half` is the coefficient $c$ of (4). Evaluate $\beta$ with `expm1`, use its series $1-p/2+p^2/12$ near zero, and cap large positive $p$ inside `expm1` to prevent overflow. Do not cap negative $p$ or the $p$ in the numerator: for large negative $p$, $\beta(p)\approx|p|$, and a cap would break $\beta(-p)-\beta(p)=p$. The cap does not protect `1/c_half`. Once $|p_s|$ reaches a cap of 700, $c\approx\alpha v\,e^{-700}$, and in units where $\alpha v$ is a small number (cm and s) the reciprocal overflows and the interface flux comes out zero. Multiplying (4) through by $bc$ avoids this: use `l = m*a*c_half/(m*c_half + b)` and `r = d*b/(m*c_half + b)`. If growth stops, set $v=0$ and add no cell.

A tridiagonal solve costs a number of operations proportional to the number of cells. In the example below, 400 steps with 1101 to 1500 unknowns make about $5.2\times10^5$ cell updates. Halving both cell sizes doubles the steps and the unknowns, so the cost rises fourfold.

## Positivity and stability

The function $\beta$ is positive for every real $p$, so all face coefficients are non-negative. The matrix $M$ has non-positive off-diagonal entries. In column $i$ the face coefficients cancel, leaving the column sum $V_i^1/\Delta t>0$.

Write $M^T=\Lambda-P$, where $\Lambda$ is its positive diagonal and $P\ge0$. The row sums of $\Lambda^{-1}P$ are below one, so

$$(M^T)^{-1}=\left[\sum_{k=0}^{\infty}(\Lambda^{-1}P)^k\right]\Lambda^{-1}\ge0.$$

Non-negative initial concentrations therefore stay non-negative at any step size. For data of either sign, evolve the positive and negative parts separately. Each part conserves its own dose, so the triangle inequality gives $\sum V_i^1|C_i^1|\le\sum V_i^0|C_i^0|$. This is unconditional stability in the dose norm, provided silicon remains, $\alpha X<L$. It is not unconditional accuracy: the implicit time step is first order.

## Exact solutions for checking the profile

Dose conservation cannot detect a wrong flux that is used consistently on both sides of a face. A profile test is needed as well. Take $X=\sqrt{Bt}$, semi-infinite silicon initially at $C_0$, and a sealed outer surface. A uniform oxide concentration $K$ satisfies diffusion and the sealed boundary. In silicon,

$$C_s=C_0+G\,\mathrm{erfc}\frac{x}{2\sqrt{D_st}},\qquad
\sigma=\frac{\alpha}{2}\sqrt{\frac B{D_s}},$$

where $\sigma$ is the argument at the interface. There $J_s^*=G\sqrt{D_s/(\pi t)}\,e^{-\sigma^2}$. Because $J_o^*=0$ and $C_s^*=mK$, balance (1) gives $J_s^*=-vK(1-\alpha m)$. With $v=\tfrac12\sqrt{B/t}$,

$$G=-K(1-\alpha m)\frac12\sqrt{\frac{\pi B}{D_s}}\,e^{\sigma^2}.$$

Insert this into $C_0+G\,\mathrm{erfc}\,\sigma=mK$, solve for $K$, and multiply by $m/C_0$:

$$\frac{C_s^*}{C_0}=\frac{1}{1+(1/m-\alpha)\frac12\sqrt{\pi B/D_s}\;e^{\sigma^2}\mathrm{erfc}\,\sigma}. \tag{5}$$

The result does not contain $D_o$: a uniform oxide has no diffusion flux.

A second case tests oxide diffusion. With $C_o(0)=0$, use $C_o=E\,\mathrm{erf}[y/(2\sqrt{D_ot})]$. Let $\omega=\tfrac12\sqrt{B/D_o}$ and $f=\mathrm{erf}\,\omega$. Then $C_o^*=Ef$ and $J_o^*=-E\sqrt{D_o/(\pi t)}\,e^{-\omega^2}$. Solving (1) for $G$ and inserting it into $C_0+G\,\mathrm{erfc}\,\sigma=mEf$ gives

$$C_0=E\left\{mf+\sqrt{\frac{\pi}{D_s}}\,e^{\sigma^2}\mathrm{erfc}\,\sigma
\left[\sqrt{\frac{D_o}{\pi}}e^{-\omega^2}+\frac{\sqrt B}{2}(1-\alpha m)f\right]\right\}.$$

The outward flux at $y=0$ is $E\sqrt{D_o/(\pi t)}$, so the dose escaping between $t_1$ and $t_2$ is $2E\sqrt{D_o/\pi}(\sqrt{t_2}-\sqrt{t_1})$. In the scheme, the open surface adds $2D_o/h$ to the first diagonal entry.

For $B=1$, $D_s=0.5$, $D_o=0.1$, $m=0.3$ and growth from $X=1$ to 2, the largest sealed-case errors are 0.00136, 0.00068 and 0.00034 of $C_0$ at 40, 80 and 160 steps. Both meshes are refined with the steps, and the halving shows first-order convergence. In the open case the escaped dose is 0.3273, against 0.3277 from the exact solution.

With $\alpha=0.4414$, neutrality lies at $m=2.266$. Formula (5) gives $C_s^*/C_0=0.275$, 0.663, 1 and 1.451 for $m=0.3$, 1, 2.266 and 10, and the scheme agrees to about 0.0002 or better.

## Two failure modes

**Advective storage.** Let $\Delta V=V^1-V^0$ and let $\Delta F$ be the right-face flux minus the left-face flux. Suppose the silicon update is written as

$$V^1(C^1-C^0)=-\Delta t\,\Delta F-\Delta V\,C^1.$$

It preserves a uniform neutral state, but rearrangement gives

$$V^1C^1-V^0C^0=-\Delta t\,\Delta F-\Delta V(C^1-C^0).$$

The last term does not telescope. In the sealed test the relative dose drift is $-1.47\times10^{-5}$ at 80 steps and $-7.38\times10^{-6}$ at 160. So small an error is easily missed unless the dose is checked to rounding.

**One interface speed.** Suppose the oxide half-cell uses $\alpha v$ instead of $v$. Both neighbours still share one flux, so dose is conserved. In nearly immobile oxide, however, $F\approx-\alpha vC_o^*$, and the new cell receives $C_N=\alpha C_o^*$ instead of $C_o^*$. The effective segregation ratio becomes $m/\alpha$.

With $D_o=10^{-6}$ and the other test settings unchanged, the largest error at 160 steps is $0.43C_0$, against $0.001C_0$ for the correct flux. This largest error lies in the first oxide cells grown after the start, where silicon still holds the correct profile and the new cell receives only about $\alpha C_o^*$. In silicon the final error is $0.22C_0$, and the final ratio of first silicon cell to last oxide cell is 0.68, which is $m/\alpha$. The faulty run's relative dose defect is only $1.5\times10^{-15}$.

The fault fades if refinement makes $vh/(2D_o)$ small. Then $a\approx2D_o/h$ is large, and a finite flux forces $C_N-C_o^*$ to vanish in proportion to $h$. A test with mobile oxide can therefore hide this error.

## Worked example: boron under dry oxidation

The inputs are illustrative choices, of roughly the right size for 1000 °C: $A=165$ nm, $B=12000$ nm²/h, $D_s=1.5\times10^{-14}$ cm²/s, $D_o=3\times10^{-18}$ cm²/s and $m=0.3$. The oxide grows from 25 to 125 nm, which takes

$$\frac{125^2-25^2+165(125-25)}{12000}=2.625\ \text{h}$$

and consumes $0.4414\times100=44.1$ nm of silicon. The total dose is $10^{13}$ cm⁻². The starting profile is a Gaussian centred 100 nm below the initial outer surface, with a spread of 40 nm. Oxide cells are 0.25 nm thick; 1000 cells span the silicon, with $L=2500$ nm.

| $X$ (nm) | Oxide dose (cm⁻²) | Silicon dose (cm⁻²) |
|---|---|---|
| 50 | $2.56\times10^{12}$ | $7.44\times10^{12}$ |
| 75 | $4.18\times10^{12}$ | $5.82\times10^{12}$ |
| 100 | $5.22\times10^{12}$ | $4.78\times10^{12}$ |
| 125 | $5.955\times10^{12}$ | $4.045\times10^{12}$ |

The final relative dose defect is $-8.2\times10^{-15}$. Doubling the cell sizes and the growth per step changes the silicon dose by 0.1%. The scheme is first order, so an error of about this size remains in the table. The silicon doses are high, and the oxide doses low, by about $0.004$ to $0.005\times10^{12}$ cm⁻²; the mesh-converged final silicon dose is $4.041\times10^{12}$ cm⁻². The last digit of the entries is therefore not converged. On this mesh the one-speed fault would give $5.19\times10^{12}$ cm⁻² in silicon, 28% too much, while still conserving the total. The size of this error depends on $h$: here $\alpha vh/(2D_o)$ is only about 1.5 to 2.9, so the limiting ratio $m/\alpha$ is not fully reached.

For immobile oxide, $F=-vC_s^*/m$. Silicon consumption supplies $\alpha vC_s^*$ of this transfer, a fraction $\alpha m=0.132$, and the computed fraction is also 0.132. The rest diffuses out of the silicon. From (1), $D_s\,\partial_xC_s=v(1/m-\alpha)C_s^*>0$ at the interface, so concentration rises into the silicon. The final peak lies 119 nm below the interface.

This slope also explains why the first silicon cell and last oxide cell have ratio 0.3055 rather than 0.3. At the end $v=12000/(2\times125+165)=28.9$ nm/h and $D_s=5400$ nm²/h, so the relative slope is $28.9(1/0.3-0.4414)/5400=0.0155$ nm⁻¹. Over half a silicon cell, 1.22 nm, the concentration rises by 1.9%, giving a ratio near 0.306.

## What real oxidation changes

The parameters lie in the usual regime of dry oxidation, but $m$ is uncertain. With everything else fixed, $m=0.1$ lowers the final silicon dose by 22%, and $m=1$ raises it by 51%. Real oxidation also injects silicon interstitials, which speed boron diffusion and break the constant-$D_s$ assumption. Multiplying $D_s$ by 2 changes the silicon dose by $-1.6\%$; multiplying it by 3 changes it by $+0.6\%$. The dose is therefore not monotonic in $D_s$. The small dose change does not imply a small change in profile depth.

Other effects can be sized for the same example. Raising the assumed oxide density from 2.20 to 2.27 g/cm³ changes the silicon dose by $-0.6\%$. An open outer surface loses $9.2\times10^9$ cm⁻², or 0.09% of the total. The initial boron peak is about 0.14 of a roughly estimated intrinsic carrier density; if $D_s$ is proportional to the hole density, this and the built-in field raise it by at most about 15%. For a rough film stress of 0.3 GPa, Young's modulus $Y=70$ GPa and Poisson ratio $\nu=0.17$, the elastic normal strain $2\nu\times0.3/Y$ is 0.15%, against a swelling of 127%.

Slow interface transfer and residual implant damage are not sized. The first would invalidate $C_s^*=mC_o^*$; the second would require a time-dependent $D_s$. Neither changes the conservation argument, provided every face still has one shared flux. The full values are in the numerical output below.

## Values computed for the example and the checks

```
alpha, silicon used per oxide thickness = 0.4414
volume expansion 1/alpha = 2.266
Exact test: X=sqrt(t) from 1 to 2, C0=1, D_si=0.5, D_ox=0.1, m=0.3
sealed: max error, 40/80/160 steps = 0.00136 / 0.00068 / 0.00034 C0
open: max error, 40/80/160 steps = 0.00144 / 0.00072 / 0.00036 C0
open: escaped dose, scheme / exact = 0.32734 / 0.32771
m=0.300: C_si*/C0, scheme / formula = 0.2752 / 0.2753
m=1.000: C_si*/C0, scheme / formula = 0.6628 / 0.6629
m=2.266: C_si*/C0, scheme / formula = 1.0000 / 1.0000
m=10.000: C_si*/C0, scheme / formula = 1.4511 / 1.4509
neutral uniform state: max change = 6.0e-15 C0
advective form: relative dose drift, 80/160 steps = -1.47e-05 / -7.38e-06
immobile oxide: max error, correct / one-speed = 0.0010 / 0.4335 C0
one-speed relative dose defect = 1.5e-15
Boron example: T=1000 C, dry oxygen, rough inputs
growth A=165 nm, B=12000 nm2/h; X=25 to 125 nm
D_si=1.5e-14, D_ox=3.0e-18 cm2/s; m=0.3
dose=1.0e+13 cm^-2; Gaussian centre=100, spread=40 nm
silicon domain=2500 nm; oxide cell=0.25 nm; silicon cells=1000
oxidation time=2.625 h; silicon newly consumed=44.14 nm
initial dose: oxide=2.4338e+11, silicon=9.7566e+12 cm^-2
initial silicon peak=1.003e+18 cm^-3
X nm | time h | oxide, silicon dose cm^-2 | first Si cell cm^-3
50 | 0.500 | 2.5614e+12, 7.4386e+12 | 2.516e+17
75 | 1.104 | 4.1764e+12, 5.8236e+12 | 1.570e+17
100 | 1.813 | 5.2238e+12, 4.7762e+12 | 1.057e+17
125 | 2.625 | 5.9550e+12, 4.0450e+12 | 7.605e+16
final relative dose defect=-8.2e-15
final last oxide cell=2.489e+17 cm^-3; cell ratio Si/oxide=0.3055
final silicon peak=1.448e+17 cm^-3 at 118.6 nm below interface
dose transferred to oxide=5.7116e+12 cm^-2
fraction by silicon consumption=0.1324; alpha*m=0.1324
silicon dose with doubled cells and steps=4.0491e+12 cm^-2
silicon dose from one-speed scheme=5.1873e+12 cm^-2
Sensitivity: final silicon dose in cm^-2
oxidation-enhanced D_si x 2: 3.9806e+12
oxidation-enhanced D_si x 3: 4.0709e+12
m=0.1: 3.1452e+12
m=1.0: 6.0886e+12
oxide density 2.27 instead of 2.20 g/cm3: 4.0193e+12
open outer surface: escaped dose=9.20e+09 cm^-2
intrinsic density=7.10e+18 cm^-3; initial peak/n_i=0.141
largest Fermi-level and field factor on D_si=1.149
film stress 0.3 GPa: elastic normal strain=0.146 %
```
